# Gelatt–Ehrenreich work function of a binary alloy and its bowing: test program

```python
"""
Work function of a binary alloy A_x B_(1-x) from charge neutrality.
Result under test, with D = x*rho_A + (1-x)*rho_B:
  phi = x*phi_A + (1-x)*phi_B
        + x*(1-x)*(phi_A-phi_B)*(rho_A-rho_B)/D
The last term is the bowing; it vanishes for equal constant densities.
  x      atomic fraction of A
  phi_i  work function of pure component i (eV)
  rho_i  density of states per atom, both spins (1/eV)
Energies are in eV from a common vacuum level; component i is neutral
when filled up to -phi_i. Material parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

PHI_A, PHI_B = 5.6, 4.2
RHO_A, RHO_B = 2.0, 1.2
DPHI = PHI_A - PHI_B
BOTTOM = -12.0                 # common lower end of the bands, eV
HOLES = 0.4                    # room left in the d band of A, per atom
RHO_SP = 0.3                   # density of A above its d band, 1/eV
EDGE = -PHI_A + HOLES / RHO_A  # top of the d band of A, eV
BREAKS = [-10.0, -9.0, -7.0, -6.0, EDGE]
NODES, WEIGHTS = np.polynomial.legendre.leggauss(24)


def alloy_formula(x, ra=RHO_A, rb=RHO_B):
    """Linear interpolation plus the derived bowing term."""
    d = x * ra + (1 - x) * rb
    return line(x) + x * (1 - x) * DPHI * (ra - rb) / d


def line(x):
    return x * PHI_A + (1 - x) * PHI_B


def structured_dos(value, low, high, height):
    """Constant density plus a deep peak between low and high."""
    def dos(e):
        peak = height * np.sin(np.pi * (e - low) / (high - low))**2
        return value + np.where((e > low) & (e < high), peak, 0.0)
    return dos


def electrons(dos, mu, kt=0.0):
    """Electrons per atom, integrated from the band bottom."""
    top = mu + 40 * kt
    cuts = list(BREAKS)
    if kt > 0:
        cuts += list(mu + kt * np.arange(-40, 40, 4))
    inner = sorted(c for c in cuts if BOTTOM < c < top)
    edges = [BOTTOM] + inner + [top]
    total = 0.0
    for a, b in zip(edges[:-1], edges[1:]):
        e = 0.5 * (a + b) + 0.5 * (b - a) * NODES
        occupation = expit((mu - e) / kt) if kt > 0 else 1.0
        total += 0.5 * (b - a) * np.sum(WEIGHTS * dos(e) * occupation)
    return total


def neutral_phi(x, dos_a, dos_b, kt=0.0):
    """Work function at which the alloy holds its neutral charge."""
    target = (x * electrons(dos_a, -PHI_A)
              + (1 - x) * electrons(dos_b, -PHI_B))

    def excess(mu):
        return (x * electrons(dos_a, mu, kt)
                + (1 - x) * electrons(dos_b, mu, kt) - target)
    return -brentq(excess, -PHI_A - 0.3, -PHI_B + 0.3, xtol=1e-13)


dos_a = structured_dos(RHO_A, -10.0, -7.0, 1.5)
dos_b = structured_dos(RHO_B, -9.0, -6.0, 0.8)

# Neutrality with structured deep bands against the formula
for x in (0.1, 0.25, 0.5, 0.75, 0.9):
    assert abs(neutral_phi(x, dos_a, dos_b) - alloy_formula(x)) < 1e-9

# Equal densities in the window: no bowing, though deep bands differ
equal_a = structured_dos(1.6, -10.0, -7.0, 1.5)
equal_b = structured_dos(1.6, -9.0, -6.0, 0.8)
equal_bow = max(abs(neutral_phi(x, equal_a, equal_b) - line(x))
                for x in (0.2, 0.5, 0.8))
assert equal_bow < 1e-9

# Slope and curvature by finite differences of the neutrality solution
h = 0.02
left, mid, right = [neutral_phi(0.5 + s * h, dos_a, dos_b)
                    for s in (-1, 0, 1)]
d_half = 0.5 * (RHO_A + RHO_B)
slope = RHO_A * RHO_B * DPHI / d_half**2
curvature = -2 * RHO_A * RHO_B * DPHI * (RHO_A - RHO_B) / d_half**3
assert abs((right - left) / (2 * h) / slope - 1) < 1e-3
assert abs((right - 2 * mid + left) / h**2 / curvature - 1) < 1e-3

# Largest bowing by numerical search
search = minimize_scalar(
    lambda x: line(x) - neutral_phi(x, dos_a, dos_b),
    bounds=(0.01, 0.99), method="bounded", options={"xatol": 1e-7})
root_a, root_b = np.sqrt(RHO_A), np.sqrt(RHO_B)
x_peak = root_b / (root_a + root_b)
bow_peak = DPHI * (root_a - root_b) / (root_a + root_b)
assert abs(search.x - x_peak) < 1e-4
assert abs(-search.fun - bow_peak) < 1e-8

# Composition that gives a chosen work function
PHI_TARGET = 5.0
part_b = RHO_B * (PHI_TARGET - PHI_B)
x_target = part_b / (part_b + RHO_A * (PHI_A - PHI_TARGET))
assert abs(neutral_phi(x_target, dos_a, dos_b) - PHI_TARGET) < 1e-9
x_target_line = (PHI_TARGET - PHI_B) / DPHI


def minimum_energy_phi(x, ra, rb, ua, ub):
    """Minimize band plus charging energy over the charge transfer."""
    def atom_energy(n, level, rho, u):
        band = quad(lambda e: e * rho, level, level + n / rho)[0]
        return band + 0.5 * u * n**2

    def energy(n_a):
        n_b = -x * n_a / (1 - x)
        return (x * atom_energy(n_a, -PHI_A, ra, ua)
                + (1 - x) * atom_energy(n_b, -PHI_B, rb, ub))
    n = minimize_scalar(energy, bracket=(0.0, 0.5)).x
    step = 1e-3
    mu = (atom_energy(n + step, -PHI_A, ra, ua)
          - atom_energy(n - step, -PHI_A, ra, ua)) / (2 * step)
    return -mu, n


def charged_formula(x, ra, rb, ua, ub):
    return alloy_formula(x, ra / (1 + ua * ra), rb / (1 + ub * rb))


U = 2.0                       # chosen net charging energy, eV
for case in ((RHO_A, RHO_B, 0.0, 0.0), (RHO_A, RHO_B, U, U),
             (1.6, 1.6, 1.0, 3.0)):
    for x in (0.3, 0.5):
        found = minimum_energy_phi(x, *case)[0]
        assert abs(found - charged_formula(x, *case)) < 1e-5
phi_free, transfer_free = minimum_energy_phi(0.5, RHO_A, RHO_B, 0, 0)
phi_u, transfer_u = minimum_energy_phi(0.5, RHO_A, RHO_B, U, U)
phi_unequal_u = minimum_energy_phi(0.5, 1.6, 1.6, 1.0, 3.0)[0]
assert abs(transfer_free - RHO_A * (PHI_A - alloy_formula(0.5))) < 1e-5
assert 0 < phi_u - line(0.5) < phi_free - line(0.5)
assert transfer_u < HOLES < transfer_free
assert abs(phi_unequal_u - line(0.5)) > 0.01

# Top of the d band of A: constant density fails inside the window


def edge_dos(e):
    return np.where(e < EDGE, RHO_A, RHO_SP)


phi_edge = neutral_phi(0.5, edge_dos, dos_b)
rise = ((0.5 * RHO_B * DPHI - 0.5 * HOLES * (1 - RHO_SP / RHO_A))
        / (0.5 * RHO_SP + 0.5 * RHO_B))
assert abs(phi_edge - (PHI_A - rise)) < 1e-9
assert phi_edge < line(0.5)

# Equal but sloping densities still bow
TILT = -0.3                   # relative slope at mid-window, 1/eV


def sloping_dos(e):
    return 1.6 * (1 + TILT * (e + line(0.5)))


phi_slope = neutral_phi(0.5, sloping_dos, sloping_dos)
bow_slope = phi_slope - line(0.5)
bow_slope_estimate = -0.25 * TILT / 2 * DPHI**2
assert abs(bow_slope / bow_slope_estimate - 1) < 0.05

# Temperature: no shift for constant densities, small with a slope
TEMPERATURE = 400.0
kt = const.k * TEMPERATURE / const.e
shift_flat = neutral_phi(0.5, dos_a, dos_b, kt) - alloy_formula(0.5)
shift_slope = (neutral_phi(0.5, sloping_dos, sloping_dos, kt)
               - phi_slope)
local_tilt = 1.6 * TILT / sloping_dos(-phi_slope)
sommerfeld = np.pi**2 / 6 * kt**2 * local_tilt
assert abs(shift_flat) < 1e-8
assert abs(shift_slope / sommerfeld - 1) < 0.01

# Effective work function on the dielectric, with interface states
PHI_CNL = 4.7                 # charge neutrality level, eV below vacuum
STATES = 1.0e14               # interface states, 1/(eV cm^2)
GAP_NM, EPS_GAP = 0.25, 4.0   # dipole length and its permittivity


def effective_phi(phi):
    """Solve for the effective phi consistent with its own dipole."""
    def mismatch(phi_eff):
        sheet = const.e * STATES * 1e4 * (phi_eff - PHI_CNL)
        drop = sheet * GAP_NM * 1e-9 / (EPS_GAP * const.epsilon_0)
        return phi_eff + drop - phi
    return brentq(mismatch, 2.0, 8.0, xtol=1e-13)


pinning = 1 / (1 + const.e * STATES * 1e4 * GAP_NM * 1e-9
               / (EPS_GAP * const.epsilon_0))
eff_a, eff_b = effective_phi(PHI_A), effective_phi(PHI_B)
eff_half = effective_phi(alloy_formula(0.5))
bow_half = alloy_formula(0.5) - line(0.5)
bow_eff = eff_half - 0.5 * (eff_a + eff_b)
assert abs(eff_half - PHI_CNL
           - pinning * (alloy_formula(0.5) - PHI_CNL)) < 1e-9
assert abs(bow_eff - pinning * bow_half) < 1e-9

# Sizes of other neglected effects
segregation = alloy_formula(0.6) - alloy_formula(0.5)
SURFACE_ATOMS = 1.5e15        # per cm^2
debye = 1e-21 / const.c
masking_dipole = (bow_half * const.epsilon_0
                  / (SURFACE_ATOMS * 1e4) / debye)
FIXED_CHARGE, EOT_NM = 1.0e12, 1.0
oxide_shift = (const.e * FIXED_CHARGE * 1e4 * EOT_NM * 1e-9
               / (3.9 * const.epsilon_0))
hartree = const.physical_constants["Hartree energy in eV"][0]

print(f"phi_A, phi_B: {PHI_A:.1f}, {PHI_B:.1f} eV")
print(f"rho_A, rho_B: {RHO_A:.1f}, {RHO_B:.1f} states/eV/atom")
print("x, phi, straight line, bowing, effective phi (last four in eV)")
for x in (0.0, 0.25, 0.5, 0.75, 1.0):
    p = alloy_formula(x)
    print(f"{x:.2f} {p:.3f} {line(x):.3f} {p - line(x):.3f} "
          f"{effective_phi(p):.3f}")
print(f"phi at x=0.5: {alloy_formula(0.5) / hartree:.4f} hartree")
print(f"D at x=0.5: {d_half:.2f} states/eV/atom")
print(f"slope dphi/dx at x=0.5: {slope:.3f} eV")
print(f"curvature at x=0.5: {curvature:.3f} eV")
print(f"x of largest bowing: {x_peak:.3f}")
print(f"largest bowing: {bow_peak:.3f} eV")
print(f"target phi: {PHI_TARGET:.1f} eV")
print(f"x for target, alloy formula: {x_target:.3f}")
print(f"x for target, straight line: {x_target_line:.3f}")
print(f"largest bowing found, equal densities: {equal_bow:.1e} eV")
print(f"electrons gained per A atom, x=0.5: {transfer_free:.3f}")
print(f"charging energy U: {U:.1f} eV")
print(f"with U: phi {phi_u:.3f} eV")
print(f"with U: bowing {phi_u - line(0.5):.3f} eV")
print(f"with U: electrons gained per A atom {transfer_u:.3f}")
print("equal densities 1.6 states/eV/atom, U_A=1 eV, U_B=3 eV:")
print(f"  bowing {phi_unequal_u - line(0.5):.3f} eV")
print(f"d holes per A atom: {HOLES:.1f}")
print(f"density of A above d band: {RHO_SP:.1f} states/eV/atom")
print(f"with d-band top, U=0: phi {phi_edge:.3f} eV")
print(f"with d-band top, U=0: bowing {phi_edge - line(0.5):.3f} eV")
print(f"relative slope of common density: {TILT:.1f} per eV")
print(f"bowing from slope, solved: {bow_slope:.4f} eV")
print(f"bowing from slope, estimate: {bow_slope_estimate:.4f} eV")
print(f"temperature: {TEMPERATURE:.0f} K")
print(f"thermal shift of phi, sloping: {1e3 * shift_slope:.2f} meV")
print(f"thermal shift, constant: {1e3 * abs(shift_flat):.1e} meV")
print(f"neutrality level of dielectric: {PHI_CNL:.1f} eV")
print(f"interface states: {STATES:.1e} per eV per cm2")
print(f"dipole length: {GAP_NM:.2f} nm")
print(f"relative permittivity of dipole layer: {EPS_GAP:.1f}")
print(f"pinning factor S: {pinning:.3f}")
print(f"bowing of effective phi, x=0.5: {bow_eff:.3f} eV")
print(f"phi change, alloy formula, interface x 0.5 to 0.6: {segregation:.3f} eV")
print(f"surface atoms: {SURFACE_ATOMS:.1e} per cm2")
print(f"dipole per atom equal to bowing: {masking_dipole:.3f} debye")
print(f"fixed oxide charge: {FIXED_CHARGE:.1e} per cm2")
print(f"equivalent oxide thickness: {EOT_NM:.1f} nm")
print(f"flat-band shift by fixed charge: {oxide_shift:.3f} V")
print("tests ok")
```

Running it gives:

```
phi_A, phi_B: 5.6, 4.2 eV
rho_A, rho_B: 2.0, 1.2 states/eV/atom
x, phi, straight line, bowing, effective phi (last four in eV)
0.00 4.200 4.200 0.000 4.465
0.25 4.700 4.550 0.150 4.700
0.50 5.075 4.900 0.175 4.876
0.75 5.367 5.250 0.117 5.013
1.00 5.600 5.600 0.000 5.122
phi at x=0.5: 0.1865 hartree
D at x=0.5: 1.60 states/eV/atom
slope dphi/dx at x=0.5: 1.312 eV
curvature at x=0.5: -1.312 eV
x of largest bowing: 0.436
largest bowing: 0.178 eV
target phi: 5.0 eV
x for target, alloy formula: 0.444
x for target, straight line: 0.571
largest bowing found, equal densities: 1.8e-15 eV
electrons gained per A atom, x=0.5: 1.050
charging energy U: 2.0 eV
with U: phi 4.944 eV
with U: bowing 0.044 eV
with U: electrons gained per A atom 0.263
equal densities 1.6 states/eV/atom, U_A=1 eV, U_B=3 eV:
  bowing 0.267 eV
d holes per A atom: 0.4
density of A above d band: 0.3 states/eV/atom
with d-band top, U=0: phi 4.707 eV
with d-band top, U=0: bowing -0.193 eV
relative slope of common density: -0.3 per eV
bowing from slope, solved: 0.0727 eV
bowing from slope, estimate: 0.0735 eV
temperature: 400 K
thermal shift of phi, sloping: -0.57 meV
thermal shift, constant: 8.9e-13 meV
neutrality level of dielectric: 4.7 eV
interface states: 1.0e+14 per eV per cm2
dipole length: 0.25 nm
relative permittivity of dipole layer: 4.0
pinning factor S: 0.469
bowing of effective phi, x=0.5: 0.082 eV
phi change, alloy formula, interface x 0.5 to 0.6: 0.125 eV
surface atoms: 1.5e+15 per cm2
dipole per atom equal to bowing: 0.031 debye
fixed oxide charge: 1.0e+12 per cm2
equivalent oxide thickness: 1.0 nm
flat-band shift by fixed charge: 0.046 V
tests ok
```
